\section*{Self-energy lifetime and exact Boltzmann mobility for Fröhlich and piezoelectric scattering, part 1}

(Sections cited here and not found follow in the second part.)

\section{Definitions and conventions}

The algebra uses atomic units, $\hbar=e=m_e=4\pi\epsilon_0=1$. Numbers are given in eV or meV, \AA{} and fs, and mobilities in \AA$^2$/(V\,fs), where 1 \AA$^2$/(V\,fs) $=0.1$ cm$^2$/(V\,s). Electrons of charge $-1$ occupy one isotropic parabolic band, $\varepsilon_{\mathbf k}=k^2/2m$, with velocity $\mathbf v=\mathbf k/m$ and occupation $f_{\mathbf k}$. A prime marks a quantity at a second state $\mathbf k'=\mathbf k+\mathbf q$, and $\theta$ is the angle between $\mathbf k$ and $\mathbf k'$. Phonons of energy $\omega_q$ stay in equilibrium with occupation $N=1/(e^{\omega_q/k_BT}-1)$. The coupling $g(q)$ depends only on $q=|\mathbf q|$, and $V$ is the crystal volume. The coupling is weak, so transition rates are those of the golden rule,
\begin{equation}
W(\mathbf k\to\mathbf k')=2\pi|g(q)|^2\left[N\,\delta(\varepsilon'-\varepsilon-\omega_q)+(N+1)\,\delta(\varepsilon'-\varepsilon+\omega_q)\right],
\label{eq:W}
\end{equation}
where the first term is absorption and the second is emission. The retarded Fan--Migdal self-energy, with $f_0$ the equilibrium occupation and $\eta\to0^+$, is
\begin{equation}
\Sigma_{\mathbf k}=\sum_{\mathbf k'}|g|^2\left[\frac{N+f_0'}{\varepsilon-\varepsilon'+\omega_q+i\eta}+\frac{N+1-f_0'}{\varepsilon-\varepsilon'-\omega_q+i\eta}\right].
\end{equation}
The amplitude of an added electron evolves as $e^{-i(\varepsilon+\Sigma)t}$, so its probability decays as $e^{2\,\mathrm{Im}\Sigma\,t}$. With $\mathrm{Im}\,(x+i\eta)^{-1}=-\pi\delta(x)$ the decay rate defines the self-energy lifetime $\tau_0$:
\begin{equation}
\frac1{\tau_0}=2\pi\sum_{\mathbf k'}|g|^2\left[(N+f_0')\,\delta(\varepsilon'-\varepsilon-\omega_q)+(N+1-f_0')\,\delta(\varepsilon'-\varepsilon+\omega_q)\right].
\label{eq:tau0}
\end{equation}
The mobility $\mu$ is defined by $\mathbf j=n\mu\,\boldsymbol{\mathcal E}$ to first order in the field $\boldsymbol{\mathcal E}$, with $n$ the electron density. The self-energy relaxation time approximation (SERTA) uses $\tau_0$ as the relaxation time in $\mu$. The word exact below means the full solution of the linearized Boltzmann equation for the same band and the same $W$.

\section{The belief and why it tempts}

The belief is that $\tau_0$ is the time over which the current relaxes. An electron is accelerated until it scatters, it scatters after a mean time $\tau_0$, and so $\mu=\tau_0/m$, suitably averaged over energy. The lifetime $\tau_0$ is well defined, it fixes the linewidth of the state, and it comes directly from computed couplings. It also appears in the Boltzmann equation with exactly the factors of Eq.~\eqref{eq:tau0}, and there are cases in which the belief gives the exact mobility. The argument has one hidden premise, that an electron leaving state $\mathbf k$ forgets its direction. A collision that deflects the electron by one degree empties the state $\mathbf k$ as fully as one that reverses it, so both count equally in $\tau_0$, while the first leaves the current almost unchanged.

\section{What the Boltzmann equation keeps}

The force on an electron is $-\boldsymbol{\mathcal E}$, so the uniform steady state obeys
\begin{equation}
-\boldsymbol{\mathcal E}\cdot\nabla_{\mathbf k}f=\sum_{\mathbf k'}\left[f'(1-f)W(\mathbf k'\to\mathbf k)-f(1-f')W(\mathbf k\to\mathbf k')\right].
\end{equation}
Put $f=f_0+\delta f$. For a partner state above, $\varepsilon'=\varepsilon+\omega_q$, electrons arrive by emission and leave by absorption, and the occupation factor is $f'(1-f)(N+1)-f(1-f')N$. Its first-order change is
\begin{align}
&\delta f'\left[(1-f_0)(N+1)+f_0N\right]-\delta f\left[f_0'(N+1)+(1-f_0')N\right]\nonumber\\
&\quad=(N+1-f_0)\,\delta f'-(N+f_0')\,\delta f .
\label{eq:up}
\end{align}
For a partner below the factor is $f'(1-f)N-f(1-f')(N+1)$, with change
\begin{align}
&\delta f'\left[(1-f_0)N+f_0(N+1)\right]-\delta f\left[f_0'N+(1-f_0')(N+1)\right]\nonumber\\
&\quad=(N+f_0)\,\delta f'-(N+1-f_0')\,\delta f .
\label{eq:down}
\end{align}
The coefficients of $\delta f$ are those of Eq.~\eqref{eq:tau0}, so the out-scattering term is $-\delta f/\tau_0$. The terms in $\delta f'$ are in-scattering, they are of the same order in $|g|^2$, and SERTA drops them.

From here the carriers are nondegenerate, $f_0\ll1$ and $f_0\propto e^{-\varepsilon/k_BT}$. Then $1/\tau_0=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')$ and $\nabla_{\mathbf k}f_0=-\mathbf vf_0/k_BT$. The left side becomes $+\boldsymbol{\mathcal E}\cdot\mathbf v f_0/k_BT$, and moving terms across gives
\begin{equation}
\frac{\delta f}{\tau_0}-\sum_{\mathbf k'}W(\mathbf k'\to\mathbf k)\,\delta f'=-\frac{f_0}{k_BT}\,\boldsymbol{\mathcal E}\cdot\mathbf v .
\end{equation}
Define a vector $\mathbf F$ by $\delta f=-(f_0/k_BT)\,\boldsymbol{\mathcal E}\cdot\mathbf F$. Detailed balance holds, $f_0'W(\mathbf k'\to\mathbf k)=f_0W(\mathbf k\to\mathbf k')$, because for a partner above $f_0'/f_0=e^{-\omega_q/k_BT}=N/(N+1)$, and the case below is the same with the roles exchanged. The factor $-f_0/k_BT$ is then common to all terms and cancels, and since $\boldsymbol{\mathcal E}$ is arbitrary,
\begin{equation}
\mathbf F_{\mathbf k}=\tau_0\mathbf v+\tau_0\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\,\mathbf F_{\mathbf k'} .
\label{eq:F}
\end{equation}
The product $\tau_0W$ is the probability that the next collision leads to $\mathbf k'$. Equation~\eqref{eq:F} therefore says that $\mathbf F_{\mathbf k}$ is the mean displacement over all future flights of an electron that starts in $\mathbf k$: the first flight plus the mean of all that follows. SERTA keeps the first flight.

Isotropy leaves $\hat{\mathbf k}$ as the only available direction, so $\mathbf F=\hat{\mathbf k}\,\ell(\varepsilon)$. Since $W$ does not depend on the azimuth of $\mathbf k'$ about $\mathbf k$, the components of $\hat{\mathbf k}'$ normal to $\hat{\mathbf k}$ average out and $\hat{\mathbf k}'\to\hat{\mathbf k}\cos\theta$:
\begin{equation}
\ell(\varepsilon)=v\tau_0+\tau_0\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\cos\theta\;\ell(\varepsilon').
\label{eq:ell}
\end{equation}
The current, with 2 for spin, is $\mathbf j=-(2/V)\sum\mathbf v\,\delta f=(2/V)\sum f_0\,\mathbf v\,(\mathbf F\cdot\boldsymbol{\mathcal E})/k_BT$. The angular average of $\hat k_i\hat k_j$ is $\delta_{ij}/3$ and $n=(2/V)\sum f_0$, so
\begin{equation}
\mu=\frac{\langle v\ell\rangle}{3k_BT},\qquad
\langle X\rangle=\frac{\int_0^\infty X\sqrt\varepsilon\,e^{-\varepsilon/k_BT}d\varepsilon}{\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/k_BT}d\varepsilon}.
\label{eq:mu}
\end{equation}
The iterative solution starts from $\ell^{(0)}=v\tau_0$, which is SERTA, and inserts $\ell^{(n)}$ on the right of Eq.~\eqref{eq:ell} to get $\ell^{(n+1)}$.

\section{Elastic scattering and the sign of the error}

If $\varepsilon'=\varepsilon$, then $\ell$ leaves the sum. With the mean cosine $c=\tau_0\sum W\cos\theta$, Eq.~\eqref{eq:ell} reads $\ell=v\tau_0+c\ell$, so
\begin{equation}
\ell=v\tau_{\rm tr},\qquad \tau_{\rm tr}=\frac{\tau_0}{1-c},\qquad\frac1{\tau_{\rm tr}}=\sum_{\mathbf k'}W\,(1-\cos\theta).
\label{eq:tr}
\end{equation}
The iterates are partial sums of a geometric series, $\ell^{(n)}=v\tau_0(1-c^{n+1})/(1-c)$, which converge slowly as $c\to1$. For $g$ independent of $q$, $c=0$ and SERTA is exact. For $|g|^2\propto q^2=2k^2(1-x)$, with $x=\cos\theta$,
\begin{equation}
c=\frac{\int_{-1}^1x(1-x)\,dx}{\int_{-1}^1(1-x)\,dx}=\frac{-2/3}{2}=-\frac13,\qquad\frac{\tau_{\rm tr}}{\tau_0}=\frac34 ,
\end{equation}
and SERTA is too high by the factor $4/3$. The sign of the error follows the sign of $c$, and underestimation belongs to forward scattering. The numerical check solves the elastic equation as a linear system on a discretized sphere, without using Eq.~\eqref{eq:tr}, and finds the ratios 1.0000 and 0.7500.

\section{Fr\"ohlich scattering}

The longitudinal optical (LO) mode is taken as dispersionless, $\omega_q=\omega$. Its coupling follows from the static dielectric response. A static charge density $\rho_{\mathbf q}$ couples to the mode through $\omega b^\dagger b+g\rho^*b+g^*\rho\,b^\dagger=\omega\,(b+g^*\rho/\omega)^\dagger(b+g^*\rho/\omega)-|g|^2|\rho|^2/\omega$, so relaxing the ions lowers the energy by $|g|^2|\rho_{\mathbf q}|^2/\omega$ for each $\mathbf q$. The electrostatic energy per $\mathbf q$ is $\tfrac12\,4\pi|\rho_{\mathbf q}|^2/(\epsilon Vq^2)$, and the same relaxation changes $\epsilon$ from the clamped-ion value $\epsilon_\infty$ to the static value $\epsilon_s$. Equating the two changes gives
\begin{equation}
|g|^2=\frac{2\pi\omega\kappa}{Vq^2},\qquad\kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}.
\end{equation}
The dimensionless strength is $\alpha=\kappa\sqrt{m/2\omega}$. It is the second-order lowering of the band edge at $N=0$ in units of $\omega$, since $-\sum_{\mathbf q}|g|^2/(\omega+q^2/2m)=-(\omega\kappa/\pi)\int_0^\infty dq/(\omega+q^2/2m)=-(\omega\kappa/\pi)(\pi/2)\sqrt{2m/\omega}=-\alpha\omega$. The golden rule needs $\alpha\ll1$. Free carriers do not screen the mode when their plasma energy $\omega_p=\sqrt{4\pi n/\epsilon_\infty m}$ is far below $\omega$, which is assumed.

The sum over final states is $V\int k'^2dk'\,d\Omega/(2\pi)^3$. With $k'dk'=m\,d\varepsilon'$ the delta function leaves the factor $mk'$ at $k'=k_\pm=\sqrt{2m(\varepsilon\pm\omega)}$, and the azimuth gives $2\pi$. Write $q^2=a-px$ with $a=k^2+k'^2$ and $p=2kk'$. Then
\begin{equation}
\int_{-1}^1\frac{dx}{a-px}=\frac1p\ln\frac{a+p}{a-p}=\frac{2L}{p},\qquad L=\ln\left|\frac{k+k'}{k-k'}\right|,
\end{equation}
because $a\pm p=(k\pm k')^2$. The rate per unit phonon factor is
\begin{equation}
2\pi\cdot2\pi\omega\kappa\cdot\frac{2\pi\,mk'}{(2\pi)^3}\cdot\frac{2L}{2kk'}=\frac{\omega\kappa mL}{k}=\alpha\omega\sqrt{\frac\omega\varepsilon}\,L ,
\end{equation}
where the last step uses $\kappa=\alpha\sqrt{2\omega/m}$ and $m/k=\sqrt{m/2\varepsilon}$. The absorption and emission rates are
\begin{equation}
A=N\alpha\omega\sqrt{\omega/\varepsilon}\,L_+,\qquad E=(N+1)\,\alpha\omega\sqrt{\omega/\varepsilon}\,L_-,
\label{eq:AE}
\end{equation}
with $E=0$ for $\varepsilon<\omega$ and $1/\tau_0=A+E$. For the mean cosine of a channel use $x/(a-px)=(a/p)/(a-px)-1/p$, whose integral is $(a/p)(2L/p)-2/p$. Dividing by $2L/p$ gives $c=a/p-1/L$. Let $r<1$ be the ratio of the smaller to the larger of $k$ and $k'$. Then $e^L=(1+r)/(1-r)$, so
\begin{equation}
\coth L=\frac{(1+r)^2+(1-r)^2}{(1+r)^2-(1-r)^2}=\frac{1+r^2}{2r}=\frac ap,\qquad c=\coth L-\frac1L .
\label{eq:c}
\end{equation}
This is positive for $L>0$, because $L\cosh L-\sinh L$ vanishes at $L=0$ and has derivative $L\sinh L>0$. It is below 1 because it is the mean of a cosine with a spread-out positive weight. The program tests Eqs.~\eqref{eq:AE} and \eqref{eq:c} at $\varepsilon=2.5\,\omega$ against a two-dimensional quadrature with a Gaussian in place of the delta function.

Each collision changes the energy by $\pm\omega$, so Eq.~\eqref{eq:ell} couples only the rungs $\varepsilon_j=\varepsilon_0+j\omega$ of a ladder with $0<\varepsilon_0<\omega$:
\begin{equation}
\ell_j=\frac{v_j}{A_j+E_j}+\frac{A_jc_j^+}{A_j+E_j}\,\ell_{j+1}+\frac{E_jc_j^-}{A_j+E_j}\,\ell_{j-1}.
\label{eq:ladder}
\end{equation}
Here $c_j^-=c_{j-1}^+$, since $L$ is symmetric in $k$ and $k'$. Cut the ladder at $J$ rungs by setting $\ell_J=0$, and write it as $\ell=\ell^{(0)}+\mathsf K\ell$. Every element of $\mathsf K$ is nonnegative, and each row sum is at most a weighted mean of $c^+_j$ and $c^-_j$, hence at most the largest cosine on the ladder, $c_{\max}<1$. So $\max_j|(\mathsf Ky)_j|\le c_{\max}\max_j|y_j|$, and the series $\ell=\sum_n\mathsf K^n\ell^{(0)}$ converges with nonnegative terms, of which the first correction, $\mathsf K\ell^{(0)}$, is strictly positive. The weight in Eq.~\eqref{eq:mu} is positive, so the iterates rise monotonically and $\mu>\mu_{\rm SERTA}$ at every temperature in this model. Adding rungs adds nonnegative terms, so the inequality survives larger $J$. The coefficients in Eqs.~\eqref{eq:up} and \eqref{eq:down} are also positive. For $\varepsilon'=\varepsilon+\omega$ equilibrium gives $f_0'(1-f_0)(N+1)=f_0(1-f_0')N$, hence $N+f_0'=(N+1)f_0'/f_0$ and $N+1-f_0=(N+1)(1-f_0)/(1-f_0')$, so $(N+1-f_0)f_0'(1-f_0')=(N+f_0')f_0(1-f_0)$, and the partner below follows by exchanging the roles. With $\delta f=-f_0(1-f_0)\,\boldsymbol{\mathcal E}\cdot\mathbf F/k_BT$ the in-scattering factors therefore become the out-scattering factors of Eq.~\eqref{eq:tau0}, the same row-sum bound holds, and in-scattering adds current with Fermi factors too.

\section{The number for a GaAs-like band}

The model takes rough sizes typical of the GaAs conduction band, rounded to one or two figures: $m=0.07$, $\epsilon_\infty=11$, $\epsilon_s=13$, $\omega=0.035$ eV. The density $n=10^{-9}$ \AA$^{-3}$ is chosen. Then $\kappa=1/11-1/13=0.013986$ and $\alpha=0.07296$, and the plasma energy of 1.3 meV is far below 35 meV. With $N_c=2(mk_BT/2\pi)^{3/2}$, the ratio $n/N_c$, which equals $f_0$ at the band edge, is 0.002 at 300 K and 0.017 at 77 K. Nonparabolicity, impurities and deformation potentials are absent, so the mobilities describe the model and are not predictions for the crystal. Extra digits below serve only to let the arithmetic close.

At 300 K, $k_BT=25.852$ meV and $N=0.34815$. Take the ladder $\varepsilon_0=\omega/2$. For the step from 17.5 to 52.5 meV, $r=1/\sqrt3=0.57735$ and $L=\ln(1.57735/0.42265)=1.3170$. Equation~\eqref{eq:c} gives $c=1.1547-0.7593=0.3954$. With $\alpha\omega=0.07296\times35=2.554$ meV, the rates as energies are $\hbar A_0=0.34815\times2.554\times\sqrt2\times1.3170=1.656$ meV and $\hbar E_1=1.34815\times2.554\times\sqrt{2/3}\times1.3170=3.702$ meV. The first four rungs are as follows, with energies in meV and lengths in \AA.

\begin{center}
\begin{tabular}{ccccccc}
$\varepsilon_j$ & $\hbar A_j$ & $\hbar E_j$ & $c_j^+$ & $c_j^-$ & $\ell^{(0)}_j$ & $\ell_j$\\
17.5 & 1.6557 & 0 & 0.3954 & 0 & 1178.9 & 1729.1\\
52.5 & 1.4978 & 3.7017 & 0.5482 & 0.3954 & 650.2 & 1391.6\\
87.5 & 1.3932 & 4.4926 & 0.6106 & 0.5482 & 741.6 & 1613.0\\
122.5 & 1.3156 & 4.5596 & 0.6467 & 0.6106 & 879.0 & 2000.5
\end{tabular}
\end{center}

The last column satisfies Eq.~\eqref{eq:ladder}. On rung 0 only absorption is possible, and $1178.9+0.3954\times1391.6=1178.9+550.2=1729.1$. On rung 1 the total rate is 5.1995 meV, the branching fractions are 0.2881 and 0.7119, and
\begin{equation}
650.2+0.2881\times0.5482\times1613.0+0.7119\times0.3954\times1729.1=650.2+254.7+486.7=1391.6 .
\end{equation}
The ratio $\ell_1/\ell_1^{(0)}=2.14$ exceeds the value $1/(1-0.439)=1.78$ that the elastic formula would give with the mean cosine $0.158+0.281=0.439$ of that rung. The arithmetic shows the cause: both neighbours have a longer $\ell$ than rung 1, and emission drops the electron, with part of its direction preserved, onto rung 0, where it cannot emit again.

Averaging over all ladders with Eq.~\eqref{eq:mu}, the iterates $n=0,1,2,3,5,10$ are 49841, 69329, 79864, 84499, 88217 and 89468 \AA$^2$/(V\,fs), and the direct solution of the tridiagonal system is 89516. Therefore
\begin{align}
\mu_{\rm SERTA}&=4.98\times10^4\ \text{\AA}^2/(\text{V\,fs})=4.98\times10^3\ \text{cm}^2/(\text{V\,s}),\\
\mu&=8.95\times10^4\ \text{\AA}^2/(\text{V\,fs})=8.95\times10^3\ \text{cm}^2/(\text{V\,s}).
\end{align}
The ratio is 1.80, and SERTA falls short by $1-49841/89516=44\%$ of the exact value. One iteration recovers $19488/39675=49\%$ of the gap, and ten are needed to come within 0.1\% of the exact value. An independent test follows $3\times10^5$ random three-dimensional trajectories, with sampled flight times and angles, and evaluates $\langle\mathbf v(0)\cdot\Delta\mathbf r\rangle/3k_BT$, the displacement reading of Eq.~\eqref{eq:F}. It gives $90103\pm577$, one standard error from the exact value and about 70 from SERTA. Solving instead for $\delta f$ with the Fermi factors of Eqs.~\eqref{eq:up} and \eqref{eq:down}, without detailed balance, reproduces both mobilities in the dilute limit. With the Fermi level $2k_BT$ above the band edge it gives the ratio 2.26, a statement about the unscreened model only, since screening would matter at that density.

For Fr\"ohlich scattering in this model, dropping in-scattering makes SERTA underestimate the mobility at every temperature, by 44\% at 300 K for the GaAs-like band. What remains is the behaviour at low and high temperature, the test of simple momentum-relaxation repairs, and piezoelectric scattering, alone and combined with the Fr\"ohlich channel.
